# Separation constant of H2+ from two tridiagonal eigenproblems: a program that tests the result

```python
"""H2+ separation constant from two symmetric tridiagonal eigenproblems.

Result under test (hartree atomic units, sigma states, fixed protons):
  [(1-eta^2) Y']' + (A + p^2 eta^2) Y = 0,             -1 <= eta <= 1
  [(xi^2-1) X']' + (2 R xi - p^2 xi^2 - A) X = 0,       xi >= 1
R = internuclear distance, E = electronic energy, p^2 = -R^2 E / 2,
xi = (r1+r2)/R, eta = (r1-r2)/R, A = separation constant.
Y is expanded in normalized Legendre functions of one parity (0 even, 1 odd),
X in Laguerre functions of x = 2p(xi-1).  Both matrices are tridiagonal.
For the lowest state of each parity, A is the lowest angular eigenvalue and
equals the largest radial eigenvalue.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_laguerre, eval_genlaguerre, roots_laguerre
from scipy.constants import physical_constants

N_ANGULAR, N_RADIAL = 40, 80


def tridiagonal(diagonal, off):
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def angular_matrix(p, parity, count=N_ANGULAR):
    l = parity + 2.0 * np.arange(count)

    def a(k):  # abs only avoids the root of -1 at k = 0, where a = 0
        return k / np.sqrt(np.abs(4 * k * k - 1))
    diagonal = l * (l + 1) - p**2 * (a(l)**2 + a(l + 1)**2)
    off = -p**2 * a(l[:-1] + 1) * a(l[:-1] + 2)
    return tridiagonal(diagonal, off)


def radial_matrix(p, R, count=N_RADIAL):
    n = np.arange(count, dtype=float)
    s = R / p
    diagonal = 2*R - p**2 + (2*n + 1) * (s - 2*p - n - 1) + n
    off = (n[:-1] + 1) * (n[:-1] + 1 - s)
    return tridiagonal(diagonal, off)


def angular_value(p, parity):
    return np.linalg.eigvalsh(angular_matrix(p, parity))[0]


def radial_value(p, R):
    return np.linalg.eigvalsh(radial_matrix(p, R))[-1]


def solve(R, parity):
    """Return p, E, A of the lowest state of the given parity."""
    p = brentq(lambda q: radial_value(q, R) - angular_value(q, parity),
               0.3 * R, R, xtol=1e-13)
    return p, -2 * p**2 / R**2, angular_value(p, parity)


# ---------- integrals from their definitions, by Gauss quadrature ----------
def radial_integrals(decay, count):
    x, w = roots_laguerre(50)
    xi = 1 + x / (2 * decay)
    f = np.array([eval_laguerre(i, x) for i in range(count)])
    slope = np.array([-eval_genlaguerre(i - 1, 1, x) if i else 0 * x
                      for i in range(count)])
    df = 2 * decay * (slope - f / 2)
    return ((f * w) @ f.T, (f * w * xi) @ f.T, (f * w * xi**2) @ f.T,
            (df * w * (xi**2 - 1)) @ df.T)


def angular_integrals(parity, count):
    eta, w = leggauss(50)
    ls = [parity + 2 * j for j in range(count)]
    g = np.array([np.sqrt(l + 0.5) * Legendre.basis(l)(eta) for l in ls])
    dg = np.array([np.sqrt(l + 0.5) * Legendre.basis(l).deriv()(eta)
                   for l in ls])
    return ((g * w) @ g.T, (g * w * eta**2) @ g.T,
            (dg * w * (1 - eta**2)) @ dg.T)


def unseparated(R, parity):
    """Two-dimensional Ritz calculation; A follows as an expectation value."""
    one_x, xi1, xi2, kin_x = radial_integrals(0.7 * R, 20)
    one_e, eta2, kin_e = angular_integrals(parity, 8)
    H = (R / 4 * (np.kron(kin_x, one_e) + np.kron(one_x, kin_e))
         - R**2 / 2 * np.kron(xi1, one_e))
    S = R**3 / 8 * (np.kron(xi2, one_e) - np.kron(one_x, eta2))
    energies, vectors = eigh(H, S)
    E, v = energies[0], vectors[:, 0]
    operator = np.kron(one_x, kin_e) + R**2 * E / 2 * np.kron(one_x, eta2)
    return E, (v @ operator @ v) / (v @ np.kron(one_x, one_e) @ v)


# ---------- wave functions ----------
def radial_function(xi, p, coefficients):
    x = 2 * p * (np.atleast_1d(xi) - 1)
    n = np.arange(len(coefficients))
    table = eval_laguerre(n[:, None], x[None, :])
    return coefficients @ (table * np.exp(-x / 2))


def angular_function(eta, parity, coefficients):
    eta = np.atleast_1d(eta)
    return sum(c * np.sqrt(parity + 2*j + 0.5) * Legendre.basis(parity + 2*j)(eta)
               for j, c in enumerate(coefficients))


def local_energy(point, R, p, parity, cx, cy):
    """(H psi)/psi with a Cartesian fourth-order difference Laplacian."""
    h = 0.02
    points = [np.array(point, float)]
    weights = [-3 * 30 / 12]
    for axis in np.eye(3):
        for shift, weight in ((-2, -1), (-1, 16), (1, 16), (2, -1)):
            points.append(points[0] + shift * h * axis)
            weights.append(weight / 12)
    q = np.array(points)
    nucleus = np.array([0, 0, R / 2])
    r1 = np.linalg.norm(q + nucleus, axis=1)
    r2 = np.linalg.norm(q - nucleus, axis=1)
    psi = (radial_function((r1 + r2) / R, p, cx)
           * angular_function((r1 - r2) / R, parity, cy))
    return -0.5 * (np.array(weights) @ psi) / h**2 / psi[0] - 1/r1[0] - 1/r2[0]


# ---------- tests: matrix elements ----------
for p_test, R_test in ((0.8, 1.1), (2.3, 3.7)):
    one_x, xi1, xi2, kin_x = radial_integrals(p_test, 12)
    direct = -kin_x + 2 * R_test * xi1 - p_test**2 * xi2
    assert np.allclose(direct, radial_matrix(p_test, R_test, 12), atol=1e-8)
    for parity in (0, 1):
        one_e, eta2, kin_e = angular_integrals(parity, 10)
        assert np.allclose(kin_e - p_test**2 * eta2,
                           angular_matrix(p_test, parity, 10), atol=1e-9)

# ---------- tests: full problem without separation, and local energy ----------
R0 = 2.0
states = {}
ritz = {}
for parity in (0, 1):
    for R in (1.0, R0, 4.0):
        p, E, A = solve(R, parity)
        E2, A2 = unseparated(R, parity)
        assert abs(E - E2) < 1e-7 and abs(A - A2) < 1e-5
        if R == R0:
            ritz[parity] = (E2, A2)
    p, E, A = solve(R0, parity)
    cx = np.linalg.eigh(radial_matrix(p, R0))[1][:, -1]
    cy = np.linalg.eigh(angular_matrix(p, parity))[1][:, 0]
    cy = cy * np.sign(cy[0])
    states[parity] = (p, E, A, cx, cy)
    for point in ((0.7, 0.3, 0.4), (0.5, -0.9, 1.6), (1.1, 0.2, -0.8)):
        assert abs(local_energy(point, R0, p, parity, cx, cy) - E) < 1e-5

# ---------- tests: slopes that make the root unique ----------
p, E, A, cx, cy = states[0]
eta, w_eta = leggauss(100)
Y2 = angular_function(eta, 0, cy)**2
mean_eta2 = (w_eta @ (eta**2 * Y2)) / (w_eta @ Y2)
u, w_u = leggauss(400)
xi = 1 + (u + 1) * 20 / p
X2 = radial_function(xi, p, cx)**2
mean_xi2 = (w_u @ (xi**2 * X2)) / (w_u @ X2)
d = 1e-3
p_up, p_down = np.sqrt(p**2 + d), np.sqrt(p**2 - d)
slope_A = (angular_value(p_up, 0) - angular_value(p_down, 0)) / (2 * d)
slope_B = (radial_value(p_up, R0) - radial_value(p_down, R0)) / (2 * d)
assert abs(slope_A + mean_eta2) < 1e-6
assert abs(slope_B + mean_xi2) < 1e-5
for parity in (0, 1):
    trial = np.linspace(0.3 * R0, R0, 30)
    F = [radial_value(q, R0) - angular_value(q, parity) for q in trial]
    assert np.all(np.diff(F) < 0)

# ---------- tests: small-p and large-p laws of the angular eigenvalue ----------
for q in (0.3, 0.5):
    assert abs(angular_value(q, 0) + q**2/3 + 2*q**4/135) < 1e-3 * q**6
rest = [angular_value(q, 0) + q**2 - 2*q + 1 for q in (10.0, 20.0)]
assert abs(rest[0]) < 0.05 and 1.8 < rest[0] / rest[1] < 2.3

# ---------- tests: short and long distance ----------
short = {R: solve(R, 0) for R in (0.1, 0.05)}
deviation = {R: abs(short[R][2] / R**2 + 1/3) for R in short}
assert deviation[0.1] < 0.01 and deviation[0.05] < 0.4 * deviation[0.1]
odd_short = solve(0.1, 1)
assert abs(odd_short[2] - 2) < 0.01
far = {R: solve(R, 0) for R in (20.0, 40.0)}
gap = {R: far[R][2] - (-R**2/4 + R/2) for R in far}
assert abs(gap[20.0]) < 0.1 and 1.7 < gap[20.0] / gap[40.0] < 2.6
assert abs(far[20.0][1] + 0.5 + 1/20.0) * 20.0**4 < 3

# ---------- worked example ----------
hartree_ev = physical_constants["Hartree energy in eV"][0]
M = angular_matrix(p, 0)
print(f"R = {R0:.1f} bohr, gerade ground state")
print(f"p = {p:.8f}, p^2 = {p**2:.8f} (dimensionless)")
print(f"E electronic = {E:.8f} hartree = {E*hartree_ev:.5f} eV")
print(f"E + 1/R = {E + 1/R0:.8f} hartree")
print(f"A = {A:.8f} (dimensionless)")
print("angular diagonal l=0,2,4:", *[f"{M[i, i]:.6f}" for i in range(3)])
print("angular off-diagonal 0-2, 2-4:", f"{M[0, 1]:.6f} {M[1, 2]:.6f}")
previous = np.inf
for count in range(1, 7):
    value = np.linalg.eigvalsh(M[:count, :count])[0]
    assert value <= previous + 1e-11
    previous = value
    print(f"A with {count} even Legendre functions at fixed p = {value:.10f}")
assert abs(previous - A) < 1e-9
print("coefficients of Y, l=0,2,4,6:", *[f"{c:.7f}" for c in cy[:4]])
print(f"mean eta^2 = {mean_eta2:.6f}, mean xi^2 = {mean_xi2:.6f}")
print(f"slope dA/d(p^2) = {slope_A:.6f}, dB/d(p^2) = {slope_B:.6f}")
for parity, name in ((0, "gerade"), (1, "ungerade")):
    print(f"unseparated Ritz, {name}: E = {ritz[parity][0]:.8f} hartree,"
          f" A = {ritz[parity][1]:.7f}")
print("Table: R bohr | p_g | E_g hartree | A_g | p_u | E_u hartree | A_u | K")
print("K = even Legendre functions for error in A_g below 1e-9 at fixed p")
for R in (0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 6.0, 8.0, 10.0):
    pg, Eg, Ag = solve(R, 0)
    pu, Eu, Au = solve(R, 1)
    assert -2 < Eg < -0.5 and Eg < Eu and Ag < Au
    full = angular_matrix(pg, 0)
    K = next(k for k in range(1, N_ANGULAR)
             if np.linalg.eigvalsh(full[:k, :k])[0] - Ag < 1e-9)
    print(f"{R:4.1f} {pg:.6f} {Eg:.7f} {Ag:.6f} {pu:.6f} {Eu:.7f} {Au:.6f} {K}")
for R in short:
    print(f"R = {R:.2f} bohr: gerade A/R^2 = {short[R][2]/R**2:.6f}")
print(f"R = 0.10 bohr: ungerade A = {odd_short[2]:.6f}")
for R in far:
    print(f"R = {R:.0f} bohr: A = {far[R][2]:.6f},"
          f" -R^2/4+R/2 = {-R**2/4 + R/2:.1f}, difference = {gap[R]:.6f}")
for q, r in zip((10, 20), rest):
    print(f"p = {q}: A - (-p^2+2p-1) = {r:.6f}")
print("PASS")
```

It prints:

```
R = 2.0 bohr, gerade ground state
p = 1.48501462, p^2 = 2.20526843 (dimensionless)
E electronic = -1.10263421 hartree = -30.00421 eV
E + 1/R = -0.60263421 hartree
A = -0.81172958 (dimensionless)
angular diagonal l=0,2,4: -0.735089 4.844859 18.883046
angular off-diagonal 0-2, 2-4: -0.657484 -0.563558
A with 1 even Legendre functions at fixed p = -0.7350894763
A with 2 even Legendre functions at fixed p = -0.8115139282
A with 3 even Legendre functions at fixed p = -0.8117295032
A with 4 even Legendre functions at fixed p = -0.8117295846
A with 5 even Legendre functions at fixed p = -0.8117295846
A with 6 even Legendre functions at fixed p = -0.8117295846
coefficients of Y, l=0,2,4,6: 0.9932692 0.1157812 0.0033143 0.0000442
mean eta^2 = 0.404659, mean xi^2 = 2.012642
slope dA/d(p^2) = -0.404659, dB/d(p^2) = -2.012642
unseparated Ritz, gerade: E = -1.10263421 hartree, A = -0.8117296
unseparated Ritz, ungerade: E = -0.66753439 hartree, A = 1.1868894
Table: R bohr | p_g | E_g hartree | A_g | p_u | E_u hartree | A_u | K
K = even Legendre functions for error in A_g below 1e-9 at fixed p
 0.5 0.465697 -1.7349880 -0.072993 0.254186 -0.5168855 1.961205 3
 1.0 0.851994 -1.4517863 -0.249946 0.531420 -0.5648136 1.830010 3
 1.5 1.185375 -1.2489899 -0.498859 0.837296 -0.6231682 1.576013 4
 2.0 1.485015 -1.1026342 -0.811730 1.155452 -0.6675344 1.186889 4
 3.0 2.024607 -0.9108962 -1.641002 1.776621 -0.7014183 0.040000 5
 4.0 2.523624 -0.7960849 -2.799589 2.358899 -0.6955506 -1.538464 5
 6.0 3.495060 -0.6786357 -6.453604 3.439708 -0.6573106 -5.927930 6
 8.0 4.481323 -0.6275704 -12.226175 4.467146 -0.6236060 -12.064685 6
10.0 5.479866 -0.6005787 -20.133293 5.476774 -0.5999011 -20.092099 7
R = 0.10 bohr: gerade A/R^2 = -0.329852
R = 0.05 bohr: gerade A/R^2 = -0.332366
R = 0.10 bohr: ungerade A = 1.998498
R = 20 bohr: A = -90.052891, -R^2/4+R/2 = -90.0, difference = -0.052891
R = 40 bohr: A = -380.025707, -R^2/4+R/2 = -380.0, difference = -0.025707
p = 10: A - (-p^2+2p-1) = -0.027944
p = 20: A - (-p^2+2p-1) = -0.013174
PASS
```
